\section{Signed-particle growth in a sinusoidal potential}

A signed-particle solver represents the Wigner function by particles that carry a sign $+1$ or $-1$. The potential acts by creating new particles, so the particle count grows. For the potential $V_0\cos(qx)$ the creation rule and a bound on the growth follow in closed form. The bound then gives a time up to which the expected particle count fits a given storage without cancellation.

\subsection{Premises and conventions}

The derivation uses the following premises.

\begin{enumerate}
\item One electron moves along $x$ with a constant effective mass $m$. There is no scattering, and the Hamiltonian is
\begin{equation}
H=-\frac{\hbar^2}{2m}\frac{\partial^2}{\partial x^2}+V(x),\qquad V(x)=V_0\cos(qx),\quad q>0 ,
\label{eq:H}
\end{equation}
with $V_0$ real and nonzero.
\item The state is a density matrix $\rho(x_1,x_2,t)$ that is smooth and decays at large $|x_1|$ and $|x_2|$, so that boundary terms vanish.
\item The Wigner function is defined as
\begin{equation}
f(x,p,t)=\frac{1}{2\pi\hbar}\int_{-\infty}^{\infty}e^{-ips/\hbar}\,
\rho\!\left(x+\tfrac{s}{2},x-\tfrac{s}{2},t\right)ds .
\label{eq:def}
\end{equation}
\item The integral of $|f|$ over phase space is bounded on every finite time interval. Its initial value is $A$.
\end{enumerate}

Two abbreviations are used throughout:
\begin{equation}
\kappa=\frac{\hbar q}{2},\qquad \Gamma=\frac{|V_0|}{\hbar}.
\label{eq:abbr}
\end{equation}
The first is a momentum and the second is a rate.

\subsection{The Wigner equation for a cosine}

The density matrix obeys the von Neumann equation
\begin{equation}
i\hbar\frac{\partial\rho}{\partial t}=
-\frac{\hbar^2}{2m}\left(\frac{\partial^2}{\partial x_1^2}-\frac{\partial^2}{\partial x_2^2}\right)\rho
+\left[V(x_1)-V(x_2)\right]\rho .
\label{eq:vN}
\end{equation}

\textbf{Kinetic term.} Set $x_1=x+s/2$ and $x_2=x-s/2$. The chain rule gives
\begin{equation}
\frac{\partial}{\partial x_1}=\frac12\frac{\partial}{\partial x}+\frac{\partial}{\partial s},\qquad
\frac{\partial}{\partial x_2}=\frac12\frac{\partial}{\partial x}-\frac{\partial}{\partial s}.
\end{equation}
Squaring and subtracting leaves the cross terms:
\begin{equation}
\frac{\partial^2}{\partial x_1^2}-\frac{\partial^2}{\partial x_2^2}=2\frac{\partial^2}{\partial x\,\partial s}.
\end{equation}
After division of (\ref{eq:vN}) by $i\hbar$, the kinetic part of $\partial\rho/\partial t$ is therefore $(i\hbar/m)\,\partial_x\partial_s\rho$. Under the transform (\ref{eq:def}), integration by parts turns $\partial_s$ into the factor $ip/\hbar$. The kinetic part of $\partial f/\partial t$ becomes
\begin{equation}
\frac{i\hbar}{m}\,\frac{ip}{\hbar}\,\frac{\partial f}{\partial x}=-\frac{p}{m}\frac{\partial f}{\partial x},
\end{equation}
which describes free flight at velocity $p/m$.

\textbf{Potential term.} The difference of two cosines is a product of sines:
\begin{equation}
V\!\left(x+\tfrac{s}{2}\right)-V\!\left(x-\tfrac{s}{2}\right)=-2V_0\sin(qx)\sin\!\left(\tfrac{qs}{2}\right).
\label{eq:diff}
\end{equation}
Write $\sin(qs/2)=(e^{iqs/2}-e^{-iqs/2})/(2i)$ and divide by $i\hbar$. Since $-1/i^2=1$, the potential part of $\partial\rho/\partial t$ is
\begin{equation}
\frac{V_0}{\hbar}\sin(qx)\left(e^{iqs/2}-e^{-iqs/2}\right)\rho .
\end{equation}
In the transform (\ref{eq:def}) the factor $e^{iqs/2}$ combines with $e^{-ips/\hbar}$ into $e^{-i(p-\kappa)s/\hbar}$. It thus replaces $f(x,p,t)$ by $f(x,p-\kappa,t)$. The other factor replaces it by $f(x,p+\kappa,t)$. Together the two parts give
\begin{equation}
\frac{\partial f}{\partial t}+\frac{p}{m}\frac{\partial f}{\partial x}
=\frac{V_0}{\hbar}\sin(qx)\left[f(x,p-\kappa,t)-f(x,p+\kappa,t)\right].
\label{eq:W}
\end{equation}

The potential couples each momentum to two others, at distances $+\kappa$ and $-\kappa$. The offset is half of $\hbar q$ because the potential enters at $x\pm s/2$.

\subsection{From the equation to particle events}

Consider a contribution to $f$ located at momentum $p'$. In (\ref{eq:W}) the term $f(x,p-\kappa,t)$ feeds it into $p=p'+\kappa$, with the coefficient $V_0\sin(qx)/\hbar$. The term $f(x,p+\kappa,t)$ feeds it into $p=p'-\kappa$, with the opposite coefficient. There is no term that removes the contribution at $p'$.

Split the coefficient into a magnitude and a sign:
\begin{equation}
\gamma(x)=\frac{|V_0\sin(qx)|}{\hbar},\qquad
\sigma(x)=\mathrm{sgn}\!\left[V_0\sin(qx)\right],\qquad
\gamma\sigma=\frac{V_0}{\hbar}\sin(qx).
\label{eq:gamma}
\end{equation}
The magnitude serves as a probability per unit time, and the sign is passed to the new particles. This gives the following algorithm.

\begin{enumerate}
\item Draw $N_0$ initial particles from the probability density $|f(x,p,0)|/A$. Give each one the sign of $f$ at its position in phase space.
\item Between events, move each particle at the constant velocity $p/m$.
\item In a short time $dt$, let a particle at $x$ have an event with probability $\gamma(x)\,dt$, independently of the other particles.
\item At an event of a particle with sign $\epsilon$ and momentum $p'$, add two particles at the same $x$. One has momentum $p'+\kappa$ and sign $\epsilon\sigma(x)$. The other has momentum $p'-\kappa$ and sign $-\epsilon\sigma(x)$. The parent continues unchanged.
\end{enumerate}

One event turns one particle into three. The two new signs cancel, so the sum of all signs is conserved in every event.

\textbf{Moments created by the pair.} For a positive parent, the pair changes the sign-weighted sum of momenta at the mean rate
\begin{equation}
\gamma\sigma\left[(p'+\kappa)-(p'-\kappa)\right]=\frac{V_0}{\hbar}\sin(qx)\,\hbar q=-\frac{dV}{dx}.
\label{eq:force}
\end{equation}
This is the classical force, although no particle is accelerated. The sum of squared momenta changes at the rate
\begin{equation}
\gamma\sigma\left[(p'+\kappa)^2-(p'-\kappa)^2\right]=4\gamma\sigma p'\kappa=-2p'\frac{dV}{dx},
\end{equation}
which is again the classical value. The third power gives
\begin{equation}
\gamma\sigma\left[(p'+\kappa)^3-(p'-\kappa)^3\right]
=\gamma\sigma\left(6p'^2\kappa+2\kappa^3\right)
=-3p'^2\frac{dV}{dx}+\frac{\hbar^2}{4}\frac{d^3V}{dx^3}.
\label{eq:third}
\end{equation}
The last term contains $\hbar^2$ and has no counterpart in the classical equation of motion. The third moment is thus the lowest one in which the pair differs from a classical force.

\subsection{Upper bound on the particle count}

Let $N(t)$ be the number of particles, each counted as one whatever its sign. No particles are cancelled, so $N(t)$ never decreases. Each event adds two particles, and (\ref{eq:gamma}) gives $\gamma(x)\le\Gamma$. These two facts determine the bound. A cut-off first ensures that all expectations are finite.

Choose an integer $K>N_0$ and stop the process at the first time $\tau_K$ at which $N\ge K$. Let $N_K(t)$ be the count of the stopped process. The last event before stopping starts from at most $K-1$ particles, so $N_K\le K+1$. Let $u(t)=\mathrm{E}[N_K(t)]$. The expected growth is the time integral of twice the total event rate. This rate is at most $\Gamma N_K$ before stopping and zero afterwards, so
\begin{equation}
u(t)\le N_0+2\Gamma\int_0^t u(t')\,dt' .
\label{eq:int}
\end{equation}

Call the right-hand side $U(t)$. Then $U(0)=N_0$ and $dU/dt=2\Gamma u\le 2\Gamma U$. It follows that
\begin{equation}
\frac{d}{dt}\left[e^{-2\Gamma t}U(t)\right]=e^{-2\Gamma t}\left(\frac{dU}{dt}-2\Gamma U\right)\le 0 ,
\end{equation}
and hence $u(t)\le U(t)\le N_0e^{2\Gamma t}$. This bound does not depend on $K$.

It remains to remove the cut-off. If $\tau_K\le t$, then $N_K(t)\ge K$. Markov's inequality gives
\begin{equation}
\mathrm{Prob}(\tau_K\le t)\le\frac{u(t)}{K}\le\frac{N_0e^{2\Gamma t}}{K},
\label{eq:markov}
\end{equation}
which tends to zero as $K\to\infty$. The count therefore stays finite at every finite time with probability one. As $K$ grows, $N_K(t)$ increases to $N(t)$, and the monotone convergence theorem yields
\begin{equation}
\boxed{\;\mathrm{E}[N(t)]\le N_0\exp\!\left(\frac{2|V_0|t}{\hbar}\right)\;}
\label{eq:bound}
\end{equation}

The factor 2 in the exponent is the number of particles added per event. The wave number $q$ and the mass $m$ do not enter the bound. They set the momentum offset and the flight between events.

\subsection{The particles reproduce the Wigner function}

Since $\mathrm{E}[N(t)]$ is finite, averages over the particles are well defined. Let $\varphi(x,p)$ be a smooth function that vanishes outside a bounded region, and let
\begin{equation}
S(t)=\frac{A}{N_0}\,\mathrm{E}\sum_i\epsilon_i\,\varphi(x_i,p_i).
\end{equation}
At $t=0$ the sampling rule gives $S(0)=\int\! f\varphi\,dx\,dp$, because the density $|f|/A$ times the sign of $f$ equals $f/A$. Free flight and events change $S$ at the rate
\begin{equation}
\frac{dS}{dt}=\frac{A}{N_0}\,\mathrm{E}\sum_i\epsilon_i\left\{\frac{p_i}{m}\frac{\partial\varphi}{\partial x}
+\frac{V_0}{\hbar}\sin(qx_i)\left[\varphi(x_i,p_i+\kappa)-\varphi(x_i,p_i-\kappa)\right]\right\}.
\label{eq:weak}
\end{equation}

Now multiply (\ref{eq:W}) by $\varphi$ and integrate over phase space. Integration by parts moves $\partial_x$ onto $\varphi$. A shift of the integration variable $p$ moves the offsets onto $\varphi$, with $f(x,p-\kappa,t)$ leading to $\varphi(x,p+\kappa)$. The result is
\begin{equation}
\frac{d}{dt}\int\! f\varphi\,dx\,dp=\int\! f\left\{\frac{p}{m}\frac{\partial\varphi}{\partial x}
+\frac{V_0}{\hbar}\sin(qx)\left[\varphi(x,p+\kappa)-\varphi(x,p-\kappa)\right]\right\}dx\,dp .
\end{equation}
The mean signed particle density and $f$ thus obey the same linear equation from the same initial state.

Their difference stays zero for the following reason. In the coordinates $(x-pt/m,\,p)$ the flight term drops out. The potential term produces at most $2\Gamma$ times the total absolute weight per unit time. The total absolute weight of the difference therefore satisfies (\ref{eq:int}) with $N_0$ replaced by zero, and the argument below (\ref{eq:int}) shows that it vanishes. The algorithm has the Wigner function as its mean.

\subsection{A case in which the bound is an equality}

A wrong exponent would show in a case that can be solved completely. Remove the flight step and hold all particles at $qx=\pi/2$, where $\gamma=\Gamma$. Start with one particle. After $k$ events there are $2k+1$ particles, and the next event occurs at the rate $(2k+1)\Gamma$. The probability $P_k(t)$ of $k$ events obeys
\begin{equation}
\frac{dP_k}{dt}=-(2k+1)\Gamma P_k+(2k-1)\Gamma P_{k-1},\qquad P_k(0)=\delta_{k0},
\label{eq:master}
\end{equation}
with $P_{-1}=0$. The solution is
\begin{equation}
P_k=a_k\,e^{-\Gamma t}z^k,\qquad a_k=\frac{1}{4^k}\binom{2k}{k},\qquad z=1-e^{-2\Gamma t}.
\label{eq:Pk}
\end{equation}
To verify it, use $dz/dt=2\Gamma(1-z)$:
\begin{equation}
\frac{dP_k}{dt}=-\Gamma P_k-2k\Gamma P_k+2k\Gamma a_k e^{-\Gamma t}z^{k-1}.
\end{equation}
The coefficients satisfy $2k\,a_k=(2k-1)\,a_{k-1}$, so the last term equals $(2k-1)\Gamma P_{k-1}$, as (\ref{eq:master}) requires. At $t=0$ one has $z=0$, which gives $P_0=1$ and $P_k=0$ for $k\ge1$.

The mean follows from the binomial series $\sum_k a_kz^k=(1-z)^{-1/2}$ and its derivative, $\sum_k k\,a_kz^k=\tfrac{z}{2}(1-z)^{-3/2}$. With $e^{-\Gamma t}=(1-z)^{1/2}$,
\begin{equation}
\mathrm{E}[N]=\sum_{k=0}^{\infty}(2k+1)P_k=1+\frac{z}{1-z}=\frac{1}{1-z}=e^{2\Gamma t}.
\label{eq:mean}
\end{equation}
This is (\ref{eq:bound}) with the equality sign for $N_0=1$. For $N_0$ independent particles the means add.

With the flight step restored, particles with $p\neq0$ leave the points of largest rate. If the initial positions are spread uniformly over whole periods, the average of $|\sin(qx)|$ is $2/\pi$, and the initial growth is
\begin{equation}
\left.\frac{d\,\mathrm{E}[N]}{dt}\right|_{t=0}=\frac{4}{\pi}\,\Gamma N_0 ,
\label{eq:slope}
\end{equation}
compared with the initial slope $2\Gamma N_0$ of the bound.

\subsection{Consequence for cancellation steps}

Two particles of opposite sign at the same point $(x,p)$ contribute zero to every sum $\sum_i\epsilon_i\varphi(x_i,p_i)$. Removing both leaves all such sums unchanged. The rules above move momenta in steps of $\kappa$. If the initial momenta lie on a grid of spacing $\kappa$, all later momenta lie on it too, and the grid introduces no rounding in $p$.

Suppose that the storage holds $N_{\max}$ particles. By (\ref{eq:bound}) the expected count stays at or below $N_{\max}$ up to the time
\begin{equation}
t_c=\frac{\hbar}{2|V_0|}\ln\frac{N_{\max}}{N_0}.
\label{eq:tc}
\end{equation}
After a cancellation step that leaves $N_1$ particles, the same argument restarts with $N_1$ in place of $N_0$. For a single run, (\ref{eq:markov}) with $K=N_{\max}$ bounds the probability that the count reaches $N_{\max}$ within a time $t$.

\subsection{Numerical illustration: a graded AlGaAs potential}

Take a model of a periodically graded AlGaAs layer. The conduction-band edge rises and falls linearly with an assumed peak-to-valley height $\Delta E$ of 0.1 eV and an assumed period $L$ of 20 nm. The assumed effective mass is 0.07 times the free-electron mass at every position. With the origin at a peak and the mean value subtracted, the band edge is
\begin{equation}
V_{\mathrm{tri}}(x)=\Delta E\left(\frac12-\frac{2|x|}{L}\right),\qquad |x|\le\frac{L}{2}.
\end{equation}
Subtracting the mean changes nothing in (\ref{eq:vN}), which contains differences of $V$.

\textbf{First Fourier component.} With $q=2\pi/L$ and the even symmetry of $V_{\mathrm{tri}}$,
\begin{equation}
V_0=\frac{4}{L}\int_0^{L/2}\Delta E\left(\frac12-\frac{2x}{L}\right)\cos(qx)\,dx .
\end{equation}
The constant term integrates to zero. Integration by parts gives $\int_0^{L/2}x\cos(qx)\,dx=-2/q^2$. Therefore
\begin{equation}
V_0=\frac{16\,\Delta E}{L^2q^2}=\frac{4}{\pi^2}\,\Delta E .
\end{equation}
The model keeps this component and drops the higher ones. Its amplitude is $V_0$ = 0.0405 eV.

\textbf{Event rate and offset.} The largest event rate per particle is $\Gamma$ = 6.16 × 10¹³ s$^{-1}$. Each new particle differs from its parent in velocity by $\kappa/m$ = 2.60 × 10⁵ m/s, upwards for one and downwards for the other.

\textbf{Growth.} Start with $N_0$ = 10000 particles and let the storage hold $N_{\max}$ = 1000000. For a simulated time of 50 fs the growth factor in (\ref{eq:bound}) is 472, so the bound on the expected count is 4.72 × 10⁶. This exceeds the storage. Equation (\ref{eq:tc}) gives $t_c$ = 37.4 fs as the time up to which the expected count is guaranteed to fit.

\textbf{One cancellation step.} Suppose that a cancellation at half the simulated time brings the count back to $N_0$ or fewer. The bound on the expected count at the end of each half is then 2.17 × 10⁵, which is below $N_{\max}$. By (\ref{eq:markov}), the probability that a run reaches $N_{\max}$ within a given half is at most 0.217.